**Trapping and the photoconductance lifetime of a p-type silicon wafer**

The program tests the relation $\tau_{\rm app}=\tau(1+r\,n_t/\Delta n)$, where $\tau$ is the true minority lifetime, $\Delta n$ the free excess electron density, $n_t$ the trapped electron density and $r=\mu_p/(\mu_n+\mu_p)$. It integrates diffusion, surface loss and nonlinear trapping in time across the wafer and compares the steady states with the closed formulas over five decades of generation. It asserts that traps leave the free-electron profile unchanged, and that a trapping wafer with $S=200$ cm/s reads longer than a trap-free wafer with $S=10$ cm/s. Further assertions cover the decay tail, the hole balance during decay, the injection needed for a 10% error, the luminescence lifetime and the effect of hole capture by traps. In the example a true lifetime of 33.8 µs is read as 666 µs, and the surface bound drawn from that reading is 15 cm/s. The output also gives the size of the change in hole density, of a 10 K temperature rise and of free-electron storage under weak oxide charge. The storage is estimated in the depletion approximation, which understates both the band bending and the stored charge.

## Check in Python

```python
"""Trapping and the photoconductance lifetime of a p-type silicon wafer.

Result under test: tau_app = tau * (1 + r * n_t / dn), while dn = G * tau.
G: generation rate; dn: free excess electrons; n_t: trapped electrons;
tau: true minority lifetime; r = mu_p / (mu_n + mu_p).
Excess holes are dn + n_t. Traps exchange electrons with the conduction band.
The closed formulas are compared with a time-dependent simulation resolved
across the wafer. Lengths are in cm, times in s, densities in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

temperature = 300.0
kT = const.k * temperature / const.e          # eV, also thermal voltage in V
width = 0.02
p0 = 1e16
mu_n, mu_p = 1200.0, 400.0
diffusion = mu_n * kT
tau_bulk = 100e-6
S_poor, S_good = 200.0, 10.0
N_trap = 1e14
tau_t, tau_g = 5e-6, 500e-6                   # capture and release times
capture = 1 / (tau_t * N_trap)
r = mu_p / (mu_n + mu_p)
n1 = N_trap * tau_t / tau_g
G_example = 1e16

cells = 24
h = width / cells
unit = 1e12                                   # density scale in the solver


def simulate(G, S, traps, hole_time=np.inf, start=None, times=None):
    """Integrate free and trapped electrons; return arrays (cell, time)."""
    S_cell = S / (1 + S * h / (2 * diffusion))

    def rhs(_, y):
        n, t = y[:cells], y[cells:]
        flux = np.empty(cells + 1)
        flux[0] = -S_cell * n[0]
        flux[-1] = S_cell * n[-1]
        flux[1:-1] = -diffusion * np.diff(n) / h
        net = capture * n * (traps - t * unit) - t / tau_g
        dn = G / unit - n / tau_bulk - net - np.diff(flux) / h
        return np.concatenate([dn, net - t / hole_time])

    y0 = np.zeros(2 * cells) if start is None else start / unit
    end = 0.1 if times is None else times[-1]
    sol = solve_ivp(rhs, (0, end), y0, method="BDF", t_eval=times,
                    rtol=1e-8, atol=1e-12)
    assert sol.success
    y = sol.y * unit
    if times is None:
        y = y[:, -1:]
    return y[:cells], y[cells:]


def sheet_conductance(n, t):
    n_mean, t_mean = n.mean(axis=0), t.mean(axis=0)
    return const.e * width * (mu_n * n_mean + mu_p * (n_mean + t_mean))


def reading(n, t, G):
    """Lifetime inferred when equal electron and hole excesses are assumed."""
    return sheet_conductance(n, t)[0] / (const.e * width * (mu_n + mu_p) * G)


def true_lifetime(S):
    tau_surface = width / (2 * S) + width**2 / (12 * diffusion)
    return 1 / (1 / tau_bulk + 1 / tau_surface)


def trapped(dn, half=n1):
    return N_trap * dn / (dn + half)


def apparent(G, tau, half=n1):
    dn = G * tau
    return tau * (1 + r * trapped(dn, half) / dn)


def surface_bound(tau):
    return width / (2 * (tau - width**2 / (12 * diffusion)))


def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b, tol)


tau = true_lifetime(S_poor)
tau_good = true_lifetime(S_good)

# Steady state reached from the dark, over five decades of generation.
sweep = []
for G in 10.0 ** np.arange(14, 20):
    n, t = simulate(G, S_poor, N_trap)
    close(n.mean(), G * tau, 2e-3)
    close(t.mean(), trapped(G * tau), 5e-3)
    close(reading(n, t, G), apparent(G, tau), 5e-3)
    sweep.append((G, n.mean(), t.mean(), reading(n, t, G)))
    if G == 1e14:
        low_state = np.concatenate([n[:, 0], t[:, 0]])
plateau = tau * (1 + r * tau_g / tau_t)
close(sweep[0][3], plateau, 0.01)

# Traps leave the electron profile, and hence surface loss, unchanged.
n, t = simulate(G_example, S_poor, N_trap)
n_free, t_free = simulate(G_example, S_poor, 0.0)
profile_change = np.max(np.abs(n / n_free - 1))
assert profile_change < 1e-4
close(reading(n_free, t_free, G_example), tau, 2e-3)
tau_read = reading(n, t, G_example)

# A better surface without traps gives the shorter reading.
n_good, t_good = simulate(G_example, S_good, 0.0)
read_good = reading(n_good, t_good, G_example)
close(read_good, tau_good, 2e-3)
assert tau_read > read_good and n.mean() < n_good.mean()
assert surface_bound(tau) > S_poor > surface_bound(tau_read)

# Decay after weak light: tail constant and hole balance.
time_sum = tau + tau_g + tau * tau_g / tau_t
root = np.sqrt(time_sum**2 - 4 * tau * tau_g)
tau_slow = (time_sum + root) / 2
tau_fast = tau * tau_g / tau_slow
times = np.linspace(8e-3, 12e-3, 401)
nd, td = simulate(0.0, S_poor, N_trap, start=low_state, times=times)
signal = sheet_conductance(nd, td)
tail = (times[-1] - times[0]) / np.log(signal[0] / signal[-1])
close(tail, tau_slow, 0.01)
holes = (nd + td).mean(axis=0)
recombined = np.trapezoid(nd.mean(axis=0), times) / tau if hasattr(
    np, "trapezoid") else np.trapz(nd.mean(axis=0), times) / tau
close(holes[0] - holes[-1], recombined, 5e-3)

# Injection at which the trapping error is ten percent.
dn_ten = r * N_trap / 0.1 - n1
n10, t10 = simulate(dn_ten / tau, S_poor, N_trap)
close(reading(n10, t10, dn_ten / tau) / tau, 1.1, 3e-3)

# Luminescence follows the electron-hole product.
tau_lum = np.mean(n * (p0 + n + t)) / (p0 * G_example)
close(tau_lum, tau, 0.01)

# Hole capture by filled traps that lowers the free electrons by ten percent.
dn_90 = 0.9 * G_example * tau
hole_time = (N_trap * dn_90 / (0.1 * G_example) - n1 * tau_g) / (dn_90 + n1)
assert hole_time > 0
nh, th = simulate(G_example, S_poor, N_trap, hole_time=hole_time)
close(nh.mean(), dn_90, 5e-3)
read_hole = reading(nh, th, G_example)
assert read_hole > 5 * tau
v_thermal = 100 * np.sqrt(3 * const.k * temperature / const.m_e)
sigma_hole = 1 / (v_thermal * p0 * hole_time)

# Trap depth and a temperature rise at fixed depth and capture coefficient.
def band_density(T):
    mass = 1.08 * const.m_e
    return 2e-6 * (2 * np.pi * mass * const.k * T / const.h**2) ** 1.5


depth = kT * np.log(band_density(temperature) / n1)
T_hot = temperature + 10
n1_hot = band_density(T_hot) * np.exp(-depth * const.e / (const.k * T_hot))
read_hot = apparent(G_example, tau, n1_hot)

# Free electrons stored under weak positive oxide charge, estimated in the
# depletion approximation, which understates the bending and the storage.
oxide_charge = 1e11
depletion = oxide_charge / p0
permittivity = 11.7 * const.epsilon_0 / 100   # F/cm
bend = const.e * p0 * depletion**2 / (2 * permittivity)
stored = quad(lambda x: np.exp(bend * (1 - x / depletion)**2 / kT) - 1,
              0, depletion)[0] * n.mean()
storage_ratio = 2 * stored / width / (r * t.mean())
assert storage_ratio < 0.01

print(f"Wafer thickness {width*1e4:.0f} um, temperature {temperature:.0f} K")
print(f"Hole density p0 {p0:.1e} cm^-3, trap density {N_trap:.1e} cm^-3")
print(f"Mobilities: electrons {mu_n:.0f}, holes {mu_p:.0f} cm2/Vs")
print(f"Mobility fraction r {r:.3f}; diffusion constant {diffusion:.2f} cm2/s")
print(f"Bulk lifetime {tau_bulk*1e6:.1f} us")
print(f"Trap capture time {tau_t*1e6:.1f} us, release {tau_g*1e6:.1f} us")
print(f"Capture coefficient {capture:.2e} cm3/s")
print(f"Half-filling density n1 {n1:.2e} cm^-3, trap depth {depth:.3f} eV")
print(f"Poor surface S {S_poor:.0f} cm/s, good surface S {S_good:.0f} cm/s")
print(f"Surface term W/(2S), poor {width/(2*S_poor)*1e6:.2f} us")
print(f"Diffusion term W^2/(12D) {width**2/(12*diffusion)*1e6:.2f} us")
print(f"True lifetime, poor surface {tau*1e6:.2f} us")
print(f"True lifetime, good surface {tau_good*1e6:.2f} us")
print("Sweep: G (cm^-3 s^-1), dn (cm^-3), n_t (cm^-3), reading (us)")
for G, dn, nt, value in sweep:
    print(f"  {G:.0e}  {dn:.3e}  {nt:.3e}  {value*1e6:.1f}")
print(f"Low-injection plateau formula {plateau*1e6:.1f} us")
print(f"Example generation {G_example:.1e} cm^-3 s^-1")
print(f"Example free electrons {n.mean():.3e} cm^-3")
print(f"Example trapped electrons {t.mean():.3e} cm^-3")
print(f"Example sheet photoconductance {sheet_conductance(n,t)[0]:.3e} S")
print(f"Example reading, poor surface with traps {tau_read*1e6:.1f} us")
print(f"Example inflation factor {tau_read/tau:.2f}")
print(f"Example reading, good surface without traps {read_good*1e6:.1f} us")
print(f"Free electrons, good surface {n_good.mean():.3e} cm^-3")
print(f"Largest relative profile change by traps {profile_change:.1e}")
print(f"Surface bound from true lifetime {surface_bound(tau):.1f} cm/s")
print(f"False bound from reading {surface_bound(tau_read):.1f} cm/s")
print(f"Implied voltage excess {kT*np.log(tau_read/tau)*1e3:.1f} mV")
print(f"Decay constants: fast {tau_fast*1e6:.2f} us, slow {tau_slow*1e6:.0f} us")
print(f"Simulated decay tail {tail*1e6:.0f} us")
print(f"Free density for 10 percent error {dn_ten:.2e} cm^-3")
print(f"Luminescence lifetime {tau_lum*1e6:.2f} us")
print(f"Excess holes / p0, example {(n+t).mean()/p0*100:.3f} percent")
print(f"Excess holes / p0, top of sweep {sum(sweep[-1][1:3])/p0*100:.2f} percent")
print(f"Hole-capture time for 10 percent loss {hole_time*1e3:.2f} ms")
print(f"Corresponding hole cross-section {sigma_hole:.2e} cm2")
print(f"Reading with that hole capture {read_hole*1e6:.1f} us")
print(f"Reading at {T_hot:.0f} K, only trap release changed {read_hot*1e6:.1f} us")
print(f"Oxide charge {oxide_charge:.1e} cm^-2, depletion-approximation bending {bend:.4f} V")
print(f"Depletion-approximation free-electron storage / trapping signal {storage_ratio*100:.4f} percent")
print("tests ok")
```

Running it gives:

```
Wafer thickness 200 um, temperature 300 K
Hole density p0 1.0e+16 cm^-3, trap density 1.0e+14 cm^-3
Mobilities: electrons 1200, holes 400 cm2/Vs
Mobility fraction r 0.250; diffusion constant 31.02 cm2/s
Bulk lifetime 100.0 us
Trap capture time 5.0 us, release 500.0 us
Capture coefficient 2.00e-09 cm3/s
Half-filling density n1 1.00e+12 cm^-3, trap depth 0.443 eV
Poor surface S 200 cm/s, good surface S 10 cm/s
Surface term W/(2S), poor 50.00 us
Diffusion term W^2/(12D) 1.07 us
True lifetime, poor surface 33.81 us
True lifetime, good surface 90.92 us
Sweep: G (cm^-3 s^-1), dn (cm^-3), n_t (cm^-3), reading (us)
  1e+14  3.381e+09  3.369e+11  876.2
  1e+15  3.381e+10  3.270e+12  851.4
  1e+16  3.381e+11  2.527e+13  665.5
  1e+17  3.381e+12  7.717e+13  226.7
  1e+18  3.381e+13  9.713e+13  58.1
  1e+19  3.381e+14  9.971e+13  36.3
Low-injection plateau formula 879.0 us
Example generation 1.0e+16 cm^-3 s^-1
Example free electrons 3.381e+11 cm^-3
Example trapped electrons 2.527e+13 cm^-3
Example sheet photoconductance 3.412e-05 S
Example reading, poor surface with traps 665.5 us
Example inflation factor 19.68
Example reading, good surface without traps 90.9 us
Free electrons, good surface 9.092e+11 cm^-3
Largest relative profile change by traps 6.4e-12
Surface bound from true lifetime 305.5 cm/s
False bound from reading 15.1 cm/s
Implied voltage excess 77.0 mV
Decay constants: fast 4.32 us, slow 3910 us
Simulated decay tail 3910 us
Free density for 10 percent error 2.49e+14 cm^-3
Luminescence lifetime 33.89 us
Excess holes / p0, example 0.256 percent
Excess holes / p0, top of sweep 4.38 percent
Hole-capture time for 10 percent loss 22.95 ms
Corresponding hole cross-section 3.73e-22 cm2
Reading with that hole capture 604.1 us
Reading at 310 K, only trap release changed 424.2 us
Oxide charge 1.0e+11 cm^-2, depletion-approximation bending 0.0773 V
Depletion-approximation free-electron storage / trapping signal 0.0171 percent
tests ok
```
